# FEAST with fewer trial vectors than enclosed eigenvalues: verification in Python

```python
"""FEAST with fewer trial vectors (p) than enclosed eigenvalues (m).

Result under test: for a real symmetric matrix A and a circle (centre c, radius r),
the N-node trapezoidal contour filter is rho(x) = 1/(1+x^N), x = (lambda-c)/r.
FEAST is subspace iteration with rho(A); its subspace converges with the factor
rho_(p+1)/rho_p (rho sorted downwards). For p < m this is usually close to 1, so
residuals nearly stagnate. An ideal projector leaves a random subspace with
E|R|_F^2 = p(m-p)/((m-1)(m+2)) * sum (lambda-mean)^2.
Energies are in eV; the model is an open tight-binding chain.
"""
import numpy as np
from scipy.linalg import eigh, null_space

rng = np.random.default_rng(12)
n_sites, hopping = 200, 1.0
centre, radius = 0.5, 0.15
A = hopping * (np.eye(n_sites, k=1) + np.eye(n_sites, k=-1))
energies, vectors = np.linalg.eigh(A)


def contour_filter(c, r, nodes):
    """Sum of resolvents on the circle, weighted by the trapezoidal rule."""
    total = np.zeros((n_sites, n_sites), complex)
    for k in range(nodes):
        z = np.exp(1j * np.pi * (2 * k + 1) / nodes)
        total += r * z / nodes * np.linalg.inv((c + r * z) * np.eye(n_sites) - A)
    assert np.max(abs(total.imag)) < 1e-11
    return total.real


def rho(x, nodes):
    return 1 / (1 + x**nodes)


def iterate(F, Q, steps):
    for _ in range(steps):
        Q = np.linalg.qr(F @ Q)[0]
    return Q


def ritz(Q):
    theta, U = np.linalg.eigh(Q.T @ A @ Q)
    V = Q @ U
    return theta, V, np.linalg.norm(A @ V - V * theta, axis=0)


def wanted_residual(F, Q, m):
    """Largest residual among the min(p,m) Ritz vectors with largest filter value."""
    _, V, res = ritz(Q)
    quality = np.sum(V * (F @ V), axis=0)
    return np.max(res[np.argsort(-quality)[:m]])


def sturm_count(shift):
    """Number of eigenvalues below shift, from signs of LDL^T pivots."""
    pivot, count = -shift, int(-shift < 0)
    for _ in range(n_sites - 1):
        pivot = -shift - hopping**2 / pivot
        count += int(pivot < 0)
    return count


def start(p):
    return np.linalg.qr(rng.standard_normal((n_sites, p)))[0]


# Filter from resolvents against its closed form
x = (energies - centre) / radius
order = np.argsort(abs(x))
xs = x[order]
m = int(np.sum(abs(x) < 1))
assert sturm_count(centre + radius) - sturm_count(centre - radius) == m
filters = {N: contour_filter(centre, radius, N) for N in (8, 16, 32)}
for N, F in filters.items():
    assert np.allclose(F, (vectors * rho(x, N)) @ vectors.T, atol=1e-10)
F16 = filters[16]
print(f"chain: {n_sites} sites, hopping {hopping:.1f} eV")
print(f"window: centre {centre:.2f} eV, radius {radius:.2f} eV")
print(f"enclosed eigenvalues m (Sturm count agrees): {m}")
print("energy order by distance from centre: E (eV), x, rho for N=16")
for i in range(m + 1):
    print(f"  {i+1:2d} {energies[order[i]]:.5f} {xs[i]:+.4f} {rho(xs[i],16):.6f}")

# Undersized subspace: short-time plateau and very slow eventual convergence
p = 6
Q0 = start(p)
Q, done, history = Q0, 0, {}
print(f"p={p}, N=16: iteration, largest residual (eV)")
for k in (1, 5, 20, 100, 1000, 12000):
    Q = iterate(F16, Q, k - done)
    done = k
    history[k] = wanted_residual(F16, Q, m)
    print(f"  {k:5d} {history[k]:.2e}")
    if k == 20:
        Q20 = Q
assert history[20] > 0.1 * history[1] and history[20] > 0.01
assert history[12000] < 1e-5
assert np.allclose(ritz(Q)[0], np.sort(energies[order[:p]]), atol=1e-8)

# Explicit FEAST loop gives the same Ritz pairs as subspace iteration
V = Q0
for _ in range(20):
    Y = F16 @ V
    theta_feast, U = eigh(Y.T @ A @ Y, Y.T @ Y)
    V = Y @ U
theta, V20, res20 = ritz(Q20)
assert np.allclose(theta, theta_feast, atol=1e-9)
assert np.allclose(V @ V.T, Q20 @ Q20.T, atol=1e-8)
weights = (vectors.T @ V20)**2
print("p=6, iteration 20: Ritz value, residual, nearest-E distance (eV), top weight")
for j in range(p):
    gap = np.min(abs(energies - theta[j]))
    assert gap <= res20[j] + 1e-12 and abs(theta[j] - centre) < radius
    print(f"  {theta[j]:.5f} {res20[j]:.5f} {gap:.5f} {weights[:,j].max():.3f}")
assert np.min(np.max(weights, axis=0)) < 0.9

# Sizes below, at and above m
print("N=16: p, factor rho_(p+1)/rho_min(p,m), iterations/decade, residual at 40 (eV)")
for size in (6, 8, 9, 10, 12, 16):
    factor = rho(xs[size], 16) / rho(xs[min(size, m) - 1], 16)
    value = wanted_residual(F16, iterate(F16, start(size), 40), m)
    print(f"  {size:2d} {factor:.6f} {-np.log(10)/np.log(factor):.2f} {value:.1e}")
    if size >= m:
        assert value < 1e-9
Q9 = iterate(F16, start(9), 120)
assert wanted_residual(F16, Q9, m) < 1e-8
assert np.allclose(ritz(Q9)[0], np.sort(energies[order[:9]]), atol=1e-9)
Q16 = iterate(F16, start(16), 5)
res_large = wanted_residual(F16, Q16, m)
assert res_large < 1e-10
count_small = int(np.sum(np.linalg.eigvalsh(Q20.T @ F16 @ Q20) > 0.5))
count_large = int(np.sum(np.linalg.eigvalsh(Q16.T @ F16 @ Q16) > 0.5))
assert count_small == p and count_large == m
print(f"p=16, iteration 5: largest wanted residual {res_large:.1e} eV")
print(f"filter Ritz values above 1/2: p=6 {count_small}, p=16 {count_large}")

# Convergence factor measured from subspace angles
def tangent(Q, size):
    C = vectors[:, order].T @ Q
    return np.linalg.norm(C[size:] @ np.linalg.inv(C[:size]), 2)


F8 = filters[8]
factor8 = rho(xs[p], 8) / rho(xs[p - 1], 8)
Qa = iterate(F8, Q0, 500)
Qb = iterate(F8, Qa, 300)
measured = (tangent(Qb, p) / tangent(Qa, p))**(1 / 300)
assert abs(np.log(measured) / np.log(factor8) - 1) < 0.03
assert tangent(Qa, p) <= factor8**500 * tangent(Q0, p) * (1 + 1e-6)
print(f"p=6, N=8: factor measured {measured:.5f}, formula {factor8:.5f}")

# For p=6, going from 8 to 16 to 32 nodes makes the stagnation stronger
starts = [start(p) for _ in range(40)]
late = []
print("p=6: N, iterations/decade, rms |R|_F at iteration 20 over 40 starts (eV)")
for N, F in filters.items():
    rms = np.sqrt(np.mean([np.sum(ritz(iterate(F, S, 20))[2]**2) for S in starts]))
    decade = np.log(10) / np.log(rho(xs[p - 1], N) / rho(xs[p], N))
    late.append(rms)
    print(f"  {N:2d} {decade:.4g} {rms:.4f}")
assert late[0] < late[1] < late[2]

# Ideal projector: random-subspace average of the squared residual
inside = order[:m]
lam = energies[inside]
print("ideal projector: p, rms |R|_F sampled and from formula (eV)")
for size in (3, 6, 9):
    Y = rng.standard_normal((4000, n_sites, size))
    q = np.linalg.qr(vectors[:, inside].T @ Y)[0]
    Lq = lam[None, :, None] * q
    R = Lq - q @ (np.transpose(q, (0, 2, 1)) @ Lq)
    sampled = np.mean(np.sum(R**2, axis=(1, 2)))
    spread = np.sum((lam - lam.mean())**2)
    formula = size * (m - size) / ((m - 1) * (m + 2)) * spread
    assert abs(sampled / formula - 1) < 0.05  # sampling error
    print(f"  {size} {np.sqrt(sampled):.4f} {np.sqrt(formula):.4f}")

# A symmetric pair cut by the subspace size: permanent stagnation
F0 = contour_filter(0.0, radius, 8)
order0 = np.argsort(abs(energies))
S = start(5)
coeff = vectors[:, order0[:6]].T @ S
pair = coeff[4:6] @ null_space(coeff[:4])[:, 0]
pair /= np.linalg.norm(pair)
predicted = 2 * abs(pair[0] * pair[1]) * abs(energies[order0[4]])
final = np.sort(ritz(iterate(F0, S, 6000))[2])
assert np.max(final[:4]) < 1e-8 and abs(final[4] - predicted) < 1e-8
assert predicted > 1e-4
print(f"tie: centre 0 eV, p=5, N=8, pair at +/-{abs(energies[order0[4]]):.5f} eV")
print(f"  residual at iteration 6000: {final[4]:.6f} eV, predicted {predicted:.6f} eV")
print("all good")
```

Running it gives:

```
chain: 200 sites, hopping 1.0 eV
window: centre 0.50 eV, radius 0.15 eV
enclosed eigenvalues m (Sturm count agrees): 10
energy order by distance from centre: E (eV), x, rho for N=16
   1 0.51009 +0.0672 1.000000
   2 0.47980 -0.1347 1.000000
   3 0.54025 +0.2683 1.000000
   4 0.44939 -0.3374 1.000000
   5 0.57028 +0.4685 0.999995
   6 0.41888 -0.5408 0.999946
   7 0.60017 +0.6678 0.998438
   8 0.38826 -0.7449 0.991093
   9 0.62991 +0.8661 0.908897
  10 0.35755 -0.9496 0.695649
  11 0.65950 +1.0634 0.272304
p=6, N=16: iteration, largest residual (eV)
      1 9.44e-02
      5 7.98e-02
     20 4.46e-02
    100 5.12e-02
   1000 3.57e-02
  12000 1.06e-07
p=6, iteration 20: Ritz value, residual, nearest-E distance (eV), top weight
  0.41457 0.04457 0.00431 0.620
  0.42372 0.03430 0.00484 0.778
  0.48658 0.02039 0.00679 0.771
  0.52087 0.03275 0.01078 0.602
  0.54970 0.03292 0.00945 0.663
  0.59843 0.01412 0.00174 0.974
N=16: p, factor rho_(p+1)/rho_min(p,m), iterations/decade, residual at 40 (eV)
   6 0.998492 1525.44 4.5e-02
   8 0.917065 26.60 1.9e-03
   9 0.765377 8.61 6.4e-06
  10 0.391439 2.45 9.9e-16
  12 0.034949 0.69 1.0e-15
  16 0.000483 0.30 1.1e-15
p=16, iteration 5: largest wanted residual 1.1e-15 eV
filter Ritz values above 1/2: p=6 6, p=16 10
p=6, N=8: factor measured 0.96879, formula 0.96899
p=6: N, iterations/decade, rms |R|_F at iteration 20 over 40 starts (eV)
   8 73.1 0.0789
  16 1525 0.0949
  32 9.422e+05 0.1084
ideal projector: p, rms |R|_F sampled and from formula (eV)
  3 0.1211 0.1212
  6 0.1298 0.1296
  9 0.0797 0.0794
tie: centre 0 eV, p=5, N=8, pair at +/-0.07813 eV
  residual at iteration 6000: 0.009276 eV, predicted 0.009276 eV
all good
```
